\section*{Thomson--Whiddington slowing: limits and scaling}

\subsection*{1. Premises and conventions}

An electron starts with kinetic energy $E_0$ at $s=0$. The coordinate $s$ is arc length along its track. Slowing is continuous, and energy is deposited at the point where it is lost. The loss per path is $S=-dE/ds>0$.

For speeds well below $c$ and $E>J/\kappa$, take the Bethe law for electrons:
\begin{equation}
S=\frac{K\,L(E)}{E},\qquad L(E)=\ln\frac{\kappa E}{J},\qquad \kappa=\sqrt{\mathrm e/2},
\end{equation}
\begin{equation}
K=2\pi n\left(\frac{q_e^2}{4\pi\varepsilon_0}\right)^2 .
\end{equation}
Here $n$ is the electron density of the target, $J$ its mean excitation energy, $q_e$ the elementary charge and $\mathrm e$ Euler's number.

The Thomson--Whiddington model freezes the logarithm at its entrance value $L_0=L(E_0)$:
\begin{equation}
S=\frac{C}{E},\qquad C=KL_0 .
\end{equation}
Sections 2 to 5 use this model down to $E=0$. Section 6 restores $L(E)$; Section 7 restores relativistic speed.

\paragraph{Model silica.} Composition SiO$_2$, 30 electrons per formula unit, formula mass 60.08 amu. Assumed density: 2.2 g/cm$^3$. Assumed mean excitation energy: 140 eV. All results below for 15 keV electrons belong to this model. They start from
\begin{itemize}
\item $n=30\rho/M$: 662 nm$^{-3}$;
\item $K$: 8620 eV$^2$/nm;
\item $L_0$: 4.83;
\item $C$: 4.16 × 10⁴ eV$^2$/nm.
\end{itemize}

\subsection*{2. Dimensional analysis and solution}

The quantities are $E,E_0,s,C$. Energy and length are the independent dimensions, and $[C]=\text{energy}^2/\text{length}$. Four quantities minus two dimensions leave two groups:
\begin{equation}
\frac{E}{E_0}=f\!\left(\frac{Cs}{E_0^2}\right).
\end{equation}
Hence any length fixed by $E_0$ and $C$ alone is a number times $E_0^2/C$. Integration supplies $f$ and the number. From $E\,dE=-C\,ds$,
\begin{equation}
E^2=E_0^2-2Cs,\qquad R=\frac{E_0^2}{2C}.
\end{equation}
With $x=s/R$,
\begin{equation}
E=E_0\sqrt{1-x},\qquad S=\frac{S_0}{\sqrt{1-x}},\qquad S_0=\frac{E_0}{2R}=\frac{C}{E_0}.
\end{equation}

Scaling rules:
\begin{itemize}
\item $E_0\to\lambda E_0$ at fixed $C$: $R\to\lambda^2R$ and $S_0\to S_0/\lambda$.
\item $n\to\lambda n$ at fixed $J$ and $E_0$: $C\to\lambda C$, lengths shrink by $\lambda$, and losses per path grow by $\lambda$.
\item Changing $J$ at fixed $K,E_0$: $R=E_0^2/(2KL_0)$ gives $d\ln R/d\ln J=1/L_0$. To first order, raising $J$ by one tenth lengthens $R$ by 2.07 percent in the model.
\end{itemize}

For the setting, $R$ is 2700 nm and $S_0$ is 2.77 eV/nm.

\subsection*{3. Position on the track}

\paragraph{Entrance, $x\ll1$.} Expand the square roots:
\begin{align}
E&=E_0\left(1-\frac{x}{2}-\frac{x^2}{8}+\dots\right),\\
S&=S_0\left(1+\frac{x}{2}+\frac{3x^2}{8}+\dots\right).
\end{align}
The leading correction to constant loss is $x/2$. It reaches a chosen fraction $\delta$ at $s=2\delta R$. For $\delta=1/10$ this is 541 nm.

\paragraph{End, $1-x\ll1$.} Let $r=R-s$ be the remaining path. Then
\begin{equation}
E=E_0\sqrt{r/R},\qquad S=\frac{E_0}{2\sqrt{Rr}}=\sqrt{\frac{C}{2r}} .
\end{equation}
The last form has no $E_0$: at equal $C$, tracks of different initial energy coincide when aligned at their ends. The loss diverges as $r^{-1/2}$, but the energy left in the last stretch $r$ is $E_0\sqrt{r/R}$, which tends to zero.

\paragraph{Crossover.} Define it by $S=2S_0$. Then $1-x=1/4$, so $s=3R/4$. At this point $E=E_0/2$: the first three quarters of the path take half the energy, and the last quarter takes the other half. In the setting the crossover lies at 2030 nm.

\subsection*{4. Averaging over a cell}

A cell of length $b$ along the track, centred at remaining path $r\ge b/2$, receives the mean loss
\begin{equation}
\bar S=\frac{E_0}{b\sqrt R}\left(\sqrt{r+\frac b2}-\sqrt{r-\frac b2}\right).
\end{equation}

\paragraph{Small cell, $b\ll r$.} Even powers of $b$ cancel in the difference of roots:
\begin{equation}
\bar S=S(r)\left(1+\frac{b^2}{32r^2}+\dots\right).
\end{equation}

\paragraph{Cell at the end, $r=b/2$.} The second root vanishes:
\begin{equation}
\bar S_{\rm end}=\frac{E_0}{\sqrt{Rb}}=\sqrt{\frac{2C}{b}},\qquad
\frac{\bar S_{\rm end}}{S(b/2)}=\sqrt2 .
\end{equation}
The average is finite although the local loss diverges. Its ratio to the entrance loss is $2\sqrt{R/b}$, so the apparent height of the end peak depends on the cell. The control parameter is $b/r$, and the correction grows from zero to the factor $\sqrt2$ as $b/r$ goes from 0 to 2.

For $b$ equal to 10 nm, $\bar S_{\rm end}$ is 91.2 eV/nm in the constant-logarithm model. Section 6 tests this value against the running logarithm.

\subsection*{5. Film thickness, beam energy and dose}

Let electrons cross a film of thickness $t$ on straight tracks at normal incidence, so that path equals depth. The energy left in the film is
\begin{equation}
\Delta E=
\begin{cases}
E_0-\sqrt{E_0^2-2Ct}, & t<R,\\
E_0, & t\ge R.
\end{cases}
\end{equation}

\paragraph{Thin film or high energy, $t\ll R$.}
\begin{equation}
\Delta E=\frac{Ct}{E_0}\left(1+\frac{t}{4R}+\dots\right)
=\frac{Ct}{E_0}\left(1+\frac{Ct}{2E_0^2}+\dots\right).
\end{equation}

\paragraph{Thick film or low energy, $t\ge R$.} All energy stays in the film, and $\Delta E$ is proportional to $E_0$.

\paragraph{Crossover.} Vary $E_0$ with $C$ and $t$ fixed. The condition $t=R$ defines
\begin{equation}
E_*=\sqrt{2Ct}.
\end{equation}
Below $E_*$ the deposited energy rises with slope 1. Above it,
\begin{equation}
\frac{d\Delta E}{dE_0}=1-\frac{E_0}{\sqrt{E_0^2-2Ct}}<0 .
\end{equation}
Hence $\Delta E$ has its maximum $E_*$ at $E_0=E_*$. The two leading laws, $E_0$ and $Ct/E_0$, intersect lower, at $E_*/\sqrt2$. At $E_*$ itself the leading thin-film law gives $E_*/2$, half the model's value.

For $t$ equal to 100 nm, with $C$ kept at its 15 keV value, $E_*$ is 2.88 keV. At 15 keV the leading thin-film law gives 277.4 eV, and the full expression gives 280.0 eV.

\paragraph{Dose.} Let the exposure be $\sigma$, charge per area. A parallel beam on straight tracks deposits the energy density
\begin{equation}
w(s)=\frac{\sigma}{q_e}\,S(s)=\frac{\sigma}{q_e}\,\frac{E_0}{2R\sqrt{1-s/R}},
\qquad \int_0^R w\,ds=\frac{\sigma E_0}{q_e}.
\end{equation}
The dose per mass is $D=w/\rho$. At fixed composition, $J$ and $E_0$, $C/\rho$ is constant; $D$ as a function of $\rho s$ is then independent of density. The exposure needed for a prescribed entrance energy density $w_0$ is
\begin{equation}
\sigma=\frac{q_ew_0E_0}{C}=\frac{q_ew_0E_0}{KL_0}.
\end{equation}
It scales as $E_0$ at fixed $C$, and as $E_0/L_0$ when the entrance logarithm is updated with energy.

For $\sigma$ equal to 0.1 C/m$^2$:

\begin{center}
\begin{tabular}{ccccc}
$s/R$ & $s$ (nm) & $E$ (keV) & $S$ (eV/nm) & $w$ (eV/nm$^3$)\\
\hline
0 & 0 & 15 & 2.77 & 1.73\\
1/4 & 676 & 13.0 & 3.20 & 2.00\\
1/2 & 1350 & 10.6 & 3.92 & 2.45\\
3/4 & 2030 & 7.50 & 5.55 & 3.46\\
15/16 & 2530 & 3.75 & 11.1 & 6.93
\end{tabular}
\end{center}

\subsection*{6. Running logarithm}

The Bethe law adds the group $E_0/J$, which enters through $L_0$. Put $u=E/E_0$, so $L=L_0+\ln u$. Stop the track at $E_c>J/\kappa$, with $\varepsilon=E_c/E_0$. The path to this cutoff is
\begin{equation}
P=\frac{E_0^2}{K}\int_\varepsilon^1\frac{u\,du}{L_0+\ln u}.
\end{equation}

\paragraph{Large $L_0$.} At fixed $\varepsilon$, $\ln u$ is bounded and the integrand can be expanded in $1/L_0$:
\begin{equation}
P=R\left[1-\varepsilon^2+\frac1{L_0}\left(\frac{1-\varepsilon^2}{2}+\varepsilon^2\ln\varepsilon\right)+O(L_0^{-2})\right].
\end{equation}
If $\varepsilon\to0$ is taken afterwards in the coefficients, the bracket becomes $1+1/(2L_0)$. The correction is positive because the logarithm falls along the track and weakens the loss.

\paragraph{Closed form.} Substitute $y=\ln(\kappa E/J)$; then $E\,dE=(J/\kappa)^2\mathrm e^{2y}dy$, and
\begin{equation}
P=\frac{J^2}{\kappa^2K}\left[\operatorname{Ei}(2L_0)-\operatorname{Ei}(2L(E_c))\right],
\end{equation}
where $\operatorname{Ei}$ is the exponential integral. For $E_c$ equal to 1 keV, the frozen logarithm gives 2690 nm, the first-order formula 2960 nm, and the closed form 3040 nm.

\paragraph{Energy exponent.} At fixed $E_c$, $dP/dE_0=E_0/(KL_0)$. Therefore
\begin{equation}
p=\frac{d\ln P}{d\ln E_0}=\frac{E_0^2}{KL_0P}=\frac{2R}{P}.
\end{equation}
To first order in $1/L_0$, with $\varepsilon\to0$ in the coefficients, $p=2-1/L_0$. The closed form gives $p$ equal to 1.78 in the setting, below the frozen-logarithm exponent 2 for the full range.

\paragraph{Rise of the loss.} Along the track,
\begin{equation}
\frac{dS}{ds}=-S\frac{dS}{dE}=\frac{S^2}{E}\left(1-\frac1L\right).
\end{equation}
At the entrance $S_0/E_0=1/(2R)$, so
\begin{equation}
S=S_0\left[1+\left(1-\frac1{L_0}\right)\frac{s}{2R}+\dots\right].
\end{equation}
The initial rise is reduced by the factor $1-1/L_0$, here 0.793.

\paragraph{Crossover at low energy.} The rise ends at $L=1$:
\begin{equation}
E_m=\frac{\mathrm eJ}{\kappa},\qquad S_m=\frac{K}{E_m}.
\end{equation}
For $L<1$ the Bethe loss falls as the electron slows. At $E_m$ the frozen law gives $C/E_m=L_0S_m$, too large by the factor $L_0$ relative to the running law. In the setting $E_m$ is 326 eV and $S_m$ is 26.4 eV/nm.

The end-cell average of Section 4 equals $S_m$ for
\begin{equation}
b_m=\frac{2C}{S_m^2}.
\end{equation}
For $b<b_m$ the frozen law puts a mean loss into the last cell that the running law attains at no energy. Here $b_m$ is 119 nm, and the 10 nm cell lies below it. The inverse-square-root peak in that cell is thus a product of the frozen logarithm.

\subsection*{7. Relativistic speed}

Keep $L_0$ frozen, but replace $E$ in the denominator of the loss by $mv^2/2$, with $m$ the electron rest mass and $v$ the relativistic speed. Let $\mu=mc^2$, $\tau=E/\mu$ and $\tau_0=E_0/\mu$. Since $v^2/c^2=1-(1+\tau)^{-2}$,
\begin{equation}
S=\frac{2C}{\mu\left[1-(1+\tau)^{-2}\right]} .
\end{equation}
Integrating $dE/S$ from 0 to $E_0$ gives
\begin{equation}
R_{\rm rel}=\frac{\mu^2}{2C}\int_0^{\tau_0}\left[1-\frac1{(1+\tau)^2}\right]d\tau
=\frac{\mu^2}{2C}\frac{\tau_0^2}{1+\tau_0}=\frac{R}{1+\tau_0}.
\end{equation}

\begin{itemize}
\item Small $\tau_0$: $R_{\rm rel}=R(1-\tau_0+\dots)$, quadratic in $E_0$ at leading order.
\item Large $\tau_0$: $R_{\rm rel}=(\mu E_0/2C)(1-1/\tau_0+\dots)$, linear in $E_0$ at leading order.
\item Crossover: the leading laws meet at $\tau_0=1$, that is, at $E_0=\mu$. There $R_{\rm rel}$ is half of either.
\end{itemize}

In the setting $\tau_0$ is 0.0294, and $R_{\rm rel}$ is 2630 nm.

\paragraph{Two corrections together.} Apply the kinematic replacement and the running $L(E)$ of Section 6 in the same integral. To first order in $\tau_0$ and $1/L_0$, with $\varepsilon\to0$ in the coefficients,
\begin{equation}
\frac{P}{R}=2\int_0^1u\left(1-\frac{3\tau_0u}{2}-\frac{\ln u}{L_0}\right)du
=1-\tau_0+\frac1{2L_0}.
\end{equation}
The corrections have opposite signs. They cancel at $2\tau_0L_0=1$. While $L_0>0$, the derivative of $2\tau_0L_0$ with respect to $\tau_0$ is $2(L_0+1)>0$, so there is one such energy. For the model it is 43.4 keV. At 15 keV the logarithmic term is 0.104, larger than $\tau_0$; the first-order net effect is therefore a longer path.

\subsection*{8. Map of crossovers}

\begin{center}
\begin{tabular}{lll}
Control parameter & Crossover & Value in the setting\\
\hline
Path $s$ & $S=2S_0$ & 2030 nm\\
Beam energy, fixed film & $E_0=\sqrt{2Ct}$ & 2.88 keV\\
End-cell length $b$ & $b=2C/S_m^2$ & 119 nm\\
Electron energy & $L(E)=1$ & 326 eV\\
Range corrections & $2\tau_0L_0=1$ & 43.4 keV\\
Range exponent & $E_0=mc^2$ & 511 keV
\end{tabular}
\end{center}